# Flexural Grüneisen parameter of a flat sheet under biaxial strain: verification in Python

```python
"""
Result under test: flexural Grueneisen parameter of an unstrained sheet,
    gamma(q) = -d ln(omega)/d ln(A) = -(C11 + C12) / (4 kappa q^2),
for equal strain along both in-plane axes, at leading order for small q.
C11, C12: two-dimensional elastic constants; kappa: bending rigidity;
q: wavevector of a fixed material mode; omega: its frequency; A: sheet area.
Part 1 measures everything on a discrete lattice from its energy alone.
Part 2 is a numerical example with the sizes of neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------- Part 1: triangular lattice, spacing 1, atomic mass 1 ----------
SPRING = 100.0      # bond stiffness
BEND = 1.0          # weight of the squared vector sum of bonds at an atom
ROW = np.sqrt(3) / 2
CELL_AREA = ROW
BONDS = np.array([[1, 0], [-1, 0], [0.5, ROW], [-0.5, -ROW],
                  [0.5, -ROW], [-0.5, ROW]])


def lattice_energy(embed, sites):
    """Energy of the listed atoms; embed maps flat sites to 3D positions."""
    centre = embed(sites)
    arms = np.array([embed(sites + bond) - centre for bond in BONDS])
    lengths = np.sqrt((arms**2).sum(axis=2))
    stretching = 0.25 * SPRING * ((lengths - 1.0)**2).sum()
    bending = 0.5 * BEND * (arms.sum(axis=0)**2).sum()
    return stretching + bending


ORIGIN = np.zeros((1, 2))


def homogeneous_energy(strain_x, strain_y):
    def embed(s):
        return np.column_stack([(1 + strain_x) * s[:, 0],
                                (1 + strain_y) * s[:, 1], 0 * s[:, 0]])
    return lattice_energy(embed, ORIGIN) / CELL_AREA


e = 1e-4
lat_c11 = (homogeneous_energy(e, 0) + homogeneous_energy(-e, 0)) / e**2
lat_c12 = (homogeneous_energy(e, e) + homogeneous_energy(-e, -e)
           - homogeneous_energy(e, -e) - homogeneous_energy(-e, e)) / (4 * e**2)

RADIUS = 1000.0


def roll(s):
    angle = s[:, 0] / RADIUS
    return np.column_stack([RADIUS * np.sin(angle), s[:, 1],
                            RADIUS * np.cos(angle)])


lat_kappa = 2 * RADIUS**2 * lattice_energy(roll, ORIGIN) / CELL_AREA


def wave_setup(count, axis):
    """Atoms in one wavelength and the wavenumber, along x (0) or y (1)."""
    if axis == 0:
        i = np.arange(2 * count)
        return np.column_stack([0.5 * i, ROW * (i % 2)]), 2 * np.pi / count
    i = np.arange(count)
    return np.column_stack([0.5 * (i % 2), ROW * i]), 2 * np.pi / (count * ROW)


def lattice_omega_squared(count, axis, strain, height=1e-4):
    sites, q = wave_setup(count, axis)

    def embed_with(amplitude):
        return lambda s: np.column_stack([(1 + strain) * s,
                                          amplitude * np.cos(q * s[:, axis])])
    rise = (lattice_energy(embed_with(height), sites)
            - lattice_energy(embed_with(0.0), sites))
    return 2 * rise / (height**2 * (np.cos(q * sites[:, axis])**2).sum())


def lattice_gamma(count, axis):
    """Central difference of ln(omega) against ln(area)."""
    q = wave_setup(count, axis)[1]
    step = 2e-5 * q**2      # small against the buckling strain of this wave
    high = lattice_omega_squared(count, axis, step)
    low = lattice_omega_squared(count, axis, -step)
    log_area = 2 * np.log((1 + step) / (1 - step))
    return q, -0.5 * np.log(high / low) / log_area


print("LATTICE TEST (spacing = mass = 1, model units)")
print(f"bond stiffness {SPRING:.0f}, bending weight {BEND:.0f}")
print(f"measured C11 = {lat_c11:.3f}, C12 = {lat_c12:.3f}")
print(f"measured bending rigidity from rolling = {lat_kappa:.4f}")
deviations = {}
for axis, counts in ((0, (20, 40, 80)), (1, (40, 80))):
    for count in counts:
        q_lat, measured = lattice_gamma(count, axis)
        predicted = -(lat_c11 + lat_c12) / (4 * lat_kappa * q_lat**2)
        deviations[axis, count] = measured / predicted - 1
        print(f"wave along {'xy'[axis]}, q = {q_lat:.4f}: gamma lattice "
              f"{measured:.2f}, formula {predicted:.2f}, "
              f"deviation {100 * deviations[axis, count]:.3f} %")
assert abs(deviations[0, 80]) < 1e-3 and abs(deviations[1, 80]) < 1e-3
# Discreteness error must fall as q^2: a factor of four per halving of q.
for pair in (((0, 20), (0, 40)), ((0, 40), (0, 80)), ((1, 40), (1, 80))):
    assert 3.7 < deviations[pair[0]] / deviations[pair[1]] < 4.3

q_lat = wave_setup(40, 0)[1]
buckling_formula = -lat_kappa * q_lat**2 / (lat_c11 + lat_c12)
buckling_lattice = brentq(lambda s: lattice_omega_squared(40, 0, s),
                          2 * buckling_formula, 0.0, xtol=1e-12)
assert abs(buckling_lattice / buckling_formula - 1) < 5e-3
print(f"buckling strain at q = {q_lat:.4f}: lattice {buckling_lattice:.4e}, "
      f"formula {buckling_formula:.4e}")

# ---------- Part 2: example, round values for a suspended monolayer ----------
c11, c12 = 130.0, 30.0              # N/m
kappa_ev = 10.0                     # eV
kappa = kappa_ev * const.e          # J
rho = 3.0e-6                        # kg/m^2
temperature = 300.0                 # K
span = 1.0e-6                       # m, suspended length
q_edge = 12e9                       # 1/m, rough zone-edge cutoff
support = 5.0e19                    # N/m^3, rough contact spring per area, rigid substrate
residual = 1.0e-3                   # built-in strain
stiff = c11 + c12
NM = 1e9                            # 1/nm expressed in 1/m


def omega(q, strain, spring=0.0, bend_power=0):
    bending = kappa * q**4 * (1 + strain)**bend_power
    return np.sqrt((bending + stiff * strain * q**2 + spring) / rho)


def gamma_numeric(frequency, centre=0.0, step=1e-6):
    high, low = centre + step, centre - step
    return (-np.log(frequency(high) / frequency(low))
            / (2 * np.log((1 + high) / (1 + low))))


print("EXAMPLE (round values, rough range of a MoS2 monolayer)")
print(f"C11 = {c11:.0f} N/m, C12 = {c12:.0f} N/m, kappa = {kappa_ev:.0f} eV")
print(f"mass per area = {rho:.1e} kg/m^2")
print(f"C11 + C12 = {stiff:.0f} N/m = {stiff / const.e * 1e-18:.1f} eV/nm^2")
for q_nm in (0.5, 1.0, 2.0):
    q = q_nm * NM
    formula = -stiff / (4 * kappa * q**2)
    numeric = gamma_numeric(lambda s: omega(q, s))
    assert abs(numeric / formula - 1) < 1e-5
    energy = const.hbar * omega(q, 0) / const.e * 1e3
    print(f"q = {q_nm:.1f} 1/nm: gamma = {formula:.2f}, mode energy = "
          f"{energy:.3f} meV, buckling strain = "
          f"{-100 * kappa * q**2 / stiff:.3f} %")

q = 1.0 * NM
gamma_ideal = -stiff / (4 * kappa * q**2)
print("Further single-mode values at q = 1.0 1/nm unless stated otherwise")
print(f"-d ln(omega)/d(strain) = {2 * gamma_ideal:.2f}")
shift = omega(q, 1e-3) / omega(q, 0) - 1
linear_shift = -2 * gamma_ideal * 1e-3
assert abs(shift / linear_shift - 1) < 0.05
print(f"frequency rise at 0.1 % strain = {100 * shift:.2f} %, "
      f"linear estimate = {100 * linear_shift:.2f} %")

print("NEGLECTED EFFECTS")
gamma_geometry = gamma_numeric(lambda s: omega(q, s, bend_power=-2))
assert abs(gamma_geometry - gamma_ideal - 0.5) < 1e-3
print(f"geometric constant added to gamma = {gamma_geometry - gamma_ideal:.3f}")

gamma_residual = gamma_numeric(lambda s: omega(q, s), centre=residual)
residual_formula = -stiff / (4 * (kappa * q**2 + stiff * residual))
# The area logarithm at finite strain differs by the factor 1 + strain.
assert abs(gamma_residual / residual_formula - 1) < 2 * residual
print(f"gamma with built-in strain {100 * residual:.1f} % = "
      f"{gamma_residual:.2f}")
print(f"buckling strain of a wave with {span * 1e6:.0f} um wavelength = "
      f"{-100 * kappa * (2 * np.pi / span)**2 / stiff:.2e} %")


def supported_gamma(q_value):
    return gamma_numeric(lambda s: omega(q_value, s, spring=support), step=1e-5)


peak = minimize_scalar(lambda x: supported_gamma(x * NM), bounds=(0.3, 8),
                       method="bounded")
peak_q = (support / kappa)**0.25 / NM
peak_gamma = -stiff / (8 * np.sqrt(kappa * support))
assert abs(peak.x / peak_q - 1) < 1e-2
assert abs(peak.fun / peak_gamma - 1) < 1e-3
print(f"rigid substrate, contact spring = {support:.1e} N/m^3: gamma = "
      f"{supported_gamma(q):.3f}")
print(f"strongest gamma on rigid substrate = {peak_gamma:.2f} "
      f"at q = {peak_q:.2f} 1/nm")

thermal = const.k * temperature
q_low = 2 * np.pi / span


def slope_variance(mean_strain):
    """Mean squared slope from Bose-weighted modes, including zero point."""
    def integrand(log_q):
        k = np.exp(log_q)
        w = omega(k, mean_strain)
        spread = const.hbar / (2 * rho * w) / np.tanh(const.hbar * w
                                                      / (2 * thermal))
        return k**4 * spread / (2 * np.pi)
    return quad(integrand, np.log(q_low), np.log(q_edge),
                epsabs=0, epsrel=1e-10, limit=200)[0]


x_low, x_high = (const.hbar * omega(k, 0) / thermal for k in (q_low, q_edge))
closed = (thermal / (4 * np.pi * kappa)
          * np.log(np.sinh(x_high / 2) / np.sinh(x_low / 2)))
assert abs(slope_variance(0.0) / closed - 1) < 1e-7


def rippled_strain(applied):
    return brentq(lambda t: t - applied - slope_variance(t) / 4,
                  1e-7, 2e-2, xtol=1e-15, rtol=1e-12)


ripple = rippled_strain(0.0)
d = 1e-6
response = (rippled_strain(d) - rippled_strain(-d)) / (2 * d)
gamma_rippled = gamma_numeric(lambda s: omega(q, rippled_strain(s)))
chain_rule = -stiff * response / (4 * (kappa * q**2 + stiff * ripple))
assert abs(gamma_rippled / chain_rule - 1) < 1e-4
assert gamma_ideal < gamma_rippled < 0 and 0 < response < 1
print(f"ripples at {temperature:.0f} K, clamped {span * 1e6:.0f} um span, "
      f"cutoff {q_edge / NM:.0f} 1/nm:")
print(f"  thermal energy = {thermal / const.e * 1e3:.2f} meV")
print(f"  rms slope without tension feedback = {np.sqrt(closed):.4f}")
print(f"  rms slope, self-consistent = {np.sqrt(slope_variance(ripple)):.4f}")
print(f"  ripple-induced mean strain = {100 * ripple:.4f} %")
print(f"  response of mean strain to applied strain = {response:.3f}")
print(f"  gamma = {gamma_rippled:.2f} (ideal {gamma_ideal:.2f}), change in "
      f"magnitude = {100 * (gamma_rippled / gamma_ideal - 1):.1f} %")
print("all tests passed")
```

Running it gives:

```
LATTICE TEST (spacing = mass = 1, model units)
bond stiffness 100, bending weight 1
measured C11 = 129.904, C12 = 43.301
measured bending rigidity from rolling = 2.5981
wave along x, q = 0.3142: gamma lattice -169.91, formula -168.87, deviation 0.619 %
wave along x, q = 0.1571: gamma lattice -676.52, formula -675.47, deviation 0.154 %
wave along x, q = 0.0785: gamma lattice -2702.93, formula -2701.90, deviation 0.038 %
wave along y, q = 0.1814: gamma lattice -507.65, formula -506.61, deviation 0.206 %
wave along y, q = 0.0907: gamma lattice -2027.47, formula -2026.42, deviation 0.052 %
buckling strain at q = 0.1571: lattice -3.6940e-04, formula -3.7011e-04
EXAMPLE (round values, rough range of a MoS2 monolayer)
C11 = 130 N/m, C12 = 30 N/m, kappa = 10 eV
mass per area = 3.0e-06 kg/m^2
C11 + C12 = 160 N/m = 998.6 eV/nm^2
q = 0.5 1/nm: gamma = -99.86, mode energy = 0.120 meV, buckling strain = -0.250 %
q = 1.0 1/nm: gamma = -24.97, mode energy = 0.481 meV, buckling strain = -1.001 %
q = 2.0 1/nm: gamma = -6.24, mode energy = 1.924 meV, buckling strain = -4.005 %
Further single-mode values at q = 1.0 1/nm unless stated otherwise
-d ln(omega)/d(strain) = -49.93
frequency rise at 0.1 % strain = 4.87 %, linear estimate = 4.99 %
NEGLECTED EFFECTS
geometric constant added to gamma = 0.500
gamma with built-in strain 0.1 % = -22.72
buckling strain of a wave with 1 um wavelength = -3.95e-05 %
rigid substrate, contact spring = 5.0e+19 N/m^3: gamma = -0.775
strongest gamma on rigid substrate = -2.23 at q = 2.36 1/nm
ripples at 300 K, clamped 1 um span, cutoff 12 1/nm:
  thermal energy = 25.85 meV
  rms slope without tension feedback = 0.0563
  rms slope, self-consistent = 0.0416
  ripple-induced mean strain = 0.0432 %
  response of mean strain to applied strain = 0.894
  gamma = -21.39 (ideal -24.97), change in magnitude = -14.3 %
all tests passed
```
